# Mobility Anisotropy from Contact and Charged Scatterers in an Ellipsoidal Valley: test program

```python
"""
Result under test: in an ellipsoidal valley (masses m_l, m_t, m_t) contact
scatterers give mu_t/mu_l = m_l/m_t. Screened charges give in addition a factor
tau_t/tau_l, because |V(q)|^2 is anisotropic on the sphere obtained by scaling
the energy surface. For weak mass anisotropy
    tau_l/tau_t = (m_l/m_t)**(2 S/5),  S = 2 - u^2/L,
    B = 4 w^2 lam^2,  u = B/(1+B),  L = ln(1+B) - u.
Symbols: w = scaled wave number, E = hbar^2 w^2/(2 m_d), m_d^3 = m_l m_t^2,
lam = screening length, S = mean logarithmic fall of |V|^2 with q^2.
SI units inside; engineering units in the printout.
"""
import numpy as np
from scipy import constants as const
from scipy.special import spherical_jn, spherical_yn

hbar, e, kB, m0 = const.hbar, const.e, const.k, const.m_e

# Rough typical values for diamond, and chosen doping and temperature
T = 500.0
m_l, m_t = 1.5 * m0, 0.3 * m0
eps_r = 5.7
donor_depth = 0.57 * e
N_D, N_A = 1e24, 1e23
V0 = 0.3 * e * 1e-27             # contact strength, J m^3
deformation = 10.0 * e           # rough acoustic deformation potential
elastic = 1.1e12                 # rough longitudinal elastic constant, Pa

kT = kB * T
eps = eps_r * const.epsilon_0
m_d = (m_l * m_t**2) ** (1 / 3)
mass_ratio = m_l / m_t
bohr = 4 * np.pi * eps * hbar**2 / (m_d * e**2)

# Charge neutrality: six valleys, donor spin degeneracy two
N_c = 6 * 2 * (m_d * kT / (2 * np.pi * hbar**2)) ** 1.5
K_ion = N_c / 2 * np.exp(-donor_depth / kT)
b_lin = N_A + K_ion
n_free = 2 * K_ion * (N_D - N_A) / (
    b_lin + np.sqrt(b_lin**2 + 4 * K_ion * (N_D - N_A)))
N_I = 2 * N_A + n_free
N_neutral = N_D - N_A - n_free
n_screen = n_free + (n_free + N_A) * (1 - (n_free + N_A) / N_D)
lam = np.sqrt(eps * kT / (e**2 * n_screen))


def wave_number(E):
    return np.sqrt(2 * m_d * E) / hbar


def dos_one_spin(E):
    return m_d * wave_number(E) / (2 * np.pi**2 * hbar**2)


def valley_times(E, length, ratio=mass_ratio, blind_rate=0.0, nodes=600):
    """Exact tau_l, tau_t and trial-function rates for screened charges."""
    w, kap2 = wave_number(E), 1 / length**2
    a_l, a_t = ratio ** (2 / 3), ratio ** (-1 / 3)
    x, wt = np.polynomial.legendre.leggauss(nodes)
    x, wt = x[x > 0], wt[x > 0]
    s = np.sqrt(1 - x**2)
    kernels = []
    for sign in (1, -1):
        low = (kap2 + w**2 * a_t * (s[:, None] - s)**2
               + w**2 * a_l * (x[:, None] - sign * x)**2)
        high = low + 4 * w**2 * a_t * s[:, None] * s
        den = (low * high) ** 1.5
        kernels.append(((low + high) / 2 / den, (high - low) / 2 / den))
    (k0, k1), (k0m, k1m) = kernels
    pre = 2 * np.pi / hbar * N_I * dos_one_spin(E) * (e**2 / eps)**2
    out = np.diag(pre * 0.5 * ((k0 + k0m) @ wt) + blind_rate)
    C_l = out - pre * 0.5 * (k0 - k0m) * wt
    C_t = out - pre * 0.5 * (k1 + k1m) * wt
    tau_l = 3 * np.sum(wt * x * np.linalg.solve(C_l, x))
    tau_t = 1.5 * np.sum(wt * s * np.linalg.solve(C_t, s))
    rate_l = 3 * np.sum(wt * x * (C_l @ x))
    rate_t = 1.5 * np.sum(wt * s * (C_t @ s))
    return tau_l, tau_t, rate_l, rate_t


def ellipsoid_transport(E, ml, mt, vsq, density, nth=24, nph=8):
    """Boltzmann equation on the unscaled ellipsoid, full two-angle grid."""
    x, wx = np.polynomial.legendre.leggauss(nth)
    ph = 2 * np.pi * np.arange(nph) / nph
    X, P = np.meshgrid(x, ph, indexing="ij")
    X, P = X.ravel(), P.ravel()
    s = np.sqrt(1 - X**2)
    radius = np.sqrt(2 * E / (s**2 / mt + X**2 / ml)) / hbar
    k = radius[:, None] * np.column_stack((s * np.cos(P), s * np.sin(P), X))
    wt = np.repeat(wx, nph) * 2 * np.pi / nph
    wt = wt * radius**3 / (2 * E) / (2 * np.pi)**3
    q2 = (k[:, None, :] - k[None, :, :])**2
    qt2, ql2 = q2[:, :, 0] + q2[:, :, 1], q2[:, :, 2]
    M = 2 * np.pi / hbar * density * vsq(qt2, ql2) * wt
    total = M.sum(axis=1)
    # the added term only fixes the free constant in the mean free path
    A = np.diag(total) - M + 0.5 * total.mean() * wt / wt.sum()
    v = np.column_stack((hbar * k[:, 2] / ml, hbar * k[:, 0] / mt))
    path = np.linalg.solve(A, v)
    return wt @ (v * path), wt @ (v * v), wt.sum()


# Thermal integration with E = kT y^2
y, wy = np.polynomial.legendre.leggauss(32)
y, wy = 3 * (y + 1), 3 * wy


def charged_mobility(length, blind=None, nodes=600):
    weight = wy * y**4 * np.exp(-y**2)
    taus = []
    for yy in y:
        E = kT * yy**2
        extra = 0.0 if blind is None else blind(E)
        taus.append(valley_times(E, length, blind_rate=extra, nodes=nodes)[:2])
    mean = weight @ np.array(taus) / weight.sum()
    return e * mean[0] / m_l, e * mean[1] / m_t


# ---- Contact scatterers: conductivity over density against e<tau>/m
def contact_vsq(qt2, ql2):
    return V0**2 * np.ones_like(qt2)


numerator, carriers = np.zeros(2), 0.0
for yy, ww in zip(y, wy):
    flow, _, states = ellipsoid_transport(kT * yy**2, m_l, m_t,
                                          contact_vsq, N_I)
    boltz = ww * 2 * yy * np.exp(-yy**2)
    numerator += boltz * flow / kT
    carriers += boltz * states
mu_contact = e * numerator / carriers
tau_contact = hbar / (2 * np.pi * N_I * V0**2 * dos_one_spin(kT))
formula = e * tau_contact * 4 / (3 * np.sqrt(np.pi)) / np.array([m_l, m_t])
assert np.allclose(mu_contact, formula, rtol=1e-6)
assert abs(mu_contact[1] / mu_contact[0] / mass_ratio - 1) < 1e-7

# ---- Reduced equations against the unscaled ellipsoid, soft screening
E3 = 3 * kT
w3 = wave_number(E3)


def soft_vsq(qt2, ql2):
    return (e**2 / eps / (qt2 + ql2 + w3**2))**2


flow, norm, _ = ellipsoid_transport(E3, m_l, m_t, soft_vsq, N_I, 40, 20)
soft_tau = flow / norm
assert np.allclose(soft_tau, valley_times(E3, 1 / w3)[:2], rtol=1e-5)


# ---- Dielectric tensor inverse to the masses: mass ratio must return
def matched_vsq(qt2, ql2):
    return (e**2 / eps / (qt2 * m_d / m_t + ql2 * m_d / m_l + w3**2))**2


flow, norm, _ = ellipsoid_transport(E3, m_l, m_t, matched_vsq, N_I, 40, 20)
matched_tau = flow / norm
matched_ratio = mass_ratio * matched_tau[1] / matched_tau[0]
assert abs(matched_ratio / mass_ratio - 1) < 1e-5


# ---- Isotropic mass: Born transport cross-section
def screening_terms(E, length):
    B = 4 * (wave_number(E) * length)**2
    u = B / (1 + B)
    L = np.log1p(B) - u
    return L, 2 - u**2 / L


L3, S3 = screening_terms(E3, lam)
sigma_born = 2 * np.pi * L3 / (bohr**2 * w3**4)
iso = valley_times(E3, lam, ratio=1.0)
born_rate = N_I * hbar * w3 / m_d * sigma_born
assert np.allclose([iso[0] * born_rate, iso[1] * born_rate], 1, rtol=1e-5)

# ---- Exponent law for weak mass anisotropy, several screening lengths
r = 1.04
for length in (0.3 / w3, 1 / w3, 4 / w3, lam):
    up = valley_times(E3, length, ratio=r)
    down = valley_times(E3, length, ratio=1 / r)
    slope = np.log(up[0] / up[1] * down[1] / down[0]) / (2 * np.log(r))
    assert abs(slope - 0.4 * screening_terms(E3, length)[1]) < 2e-3
slope_lam = slope


# ---- A squared matrix element growing as q^2 has S = -1
def growing_vsq(qt2, ql2):
    return V0**2 * (qt2 + ql2) / w3**2


logs = []
for rr in (r, 1 / r):
    flow, norm, _ = ellipsoid_transport(
        E3, m_d * rr**(2 / 3), m_d * rr**(-1 / 3), growing_vsq, N_I)
    logs.append(np.log(flow[0] / norm[0] * norm[1] / flow[1]))
slope_growing = (logs[0] - logs[1]) / (2 * np.log(r))
assert abs(slope_growing + 0.4) < 2e-3

# ---- Diamond example with charged impurities
tau_l3, tau_t3, rate_l3, rate_t3 = valley_times(E3, lam)
assert tau_l3 * rate_l3 >= 1 - 1e-9 and tau_t3 * rate_t3 >= 1 - 1e-9
assert tau_l3 > tau_t3
mu_charged = charged_mobility(lam)
assert np.allclose(mu_charged, charged_mobility(lam, nodes=440), rtol=1e-3)
ratio_charged = mu_charged[1] / mu_charged[0]
assert 1 < ratio_charged < mass_ratio

scan_lengths = [1e-10, 5e-10, 2e-9, lam]
scan = []
for length in scan_lengths:
    tl, tt = valley_times(E3, length)[:2]
    scan.append(mass_ratio * tt / tl)
assert all(a > b for a, b in zip(scan, scan[1:]))
tl, tt = valley_times(E3, 1e-11)[:2]
assert abs(tt / tl - 1) < 5e-3

# ---- Neglected effects
mu_double = charged_mobility(2 * lam, nodes=800)


def acoustic_rate(E):
    return (2 * np.pi / hbar * deformation**2 * kT / elastic
            * dos_one_spin(E))


neutral_rate = 20 * N_neutral * hbar * bohr / m_d
mu_mixed = charged_mobility(lam, lambda E: acoustic_rate(E) + neutral_rate)
ratio_mixed = mu_mixed[1] / mu_mixed[0]
assert ratio_charged < ratio_mixed < mass_ratio


def partial_wave_ratio(coupling, reach):
    """Transport cross-section over its Born value; V/E = coupling
    * exp(-rho/reach)/rho, with rho = w r."""
    h, lmax = 0.02, int(8 * reach)
    ell = np.arange(lmax + 1)
    steps = int(12 * reach / h)

    def t_of(i):
        rho = i * h
        W = (ell * (ell + 1) / rho**2
             + coupling * np.exp(-rho / reach) / rho - 1)
        # the cap acts only deep inside the centrifugal barrier
        return np.minimum(h**2 * W / 12, 0.3)

    inverse = np.zeros(lmax + 1)
    for i in range(1, steps + 1):
        t = t_of(i)
        R = (2 + 10 * t) / (1 - t) - inverse
        inverse = 1 / R
    growth = R * (1 - t) / (1 - t_of(steps + 1))
    ra, rb = steps * h, (steps + 1) * h
    top = rb * spherical_jn(ell, rb) - growth * ra * spherical_jn(ell, ra)
    bot = rb * spherical_yn(ell, rb) - growth * ra * spherical_yn(ell, ra)
    delta = np.arctan(top / bot)
    total = 4 * np.pi * np.sum(
        (ell[:-1] + 1) * np.sin(delta[:-1] - delta[1:])**2)
    B = 4 * reach**2
    born = 2 * np.pi * (coupling / 2)**2 * (np.log1p(B) - B / (1 + B))
    return total / born


reach = w3 * lam
weak = 0.5 * (partial_wave_ratio(0.02, reach)
              + partial_wave_ratio(-0.02, reach))
assert abs(weak - 1) < 5e-3
strength = 2 / (bohr * w3)
attract = partial_wave_ratio(-strength, reach)
repel = partial_wave_ratio(strength, reach)

spacing = (3 / (4 * np.pi * N_I)) ** (1 / 3)
field = 0.1 * np.sqrt(3 * kT / m_t) / mu_charged[1]
contact_length = m_d * V0 / (2 * np.pi * hbar**2)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("temperature", T, "K")
show("longitudinal mass (rough)", m_l / m0, "m0")
show("transverse mass (rough)", m_t / m0, "m0")
show("density-of-states mass of one valley", m_d / m0, "m0")
show("mass ratio m_l/m_t", mass_ratio)
show("relative permittivity (rough)", eps_r)
show("donor depth (rough)", donor_depth / e, "eV")
show("donor density", N_D / 1e6, "cm^-3")
show("acceptor density", N_A / 1e6, "cm^-3")
show("free-electron density", n_free / 1e6, "cm^-3", 3)
show("charged-impurity density", N_I / 1e6, "cm^-3")
show("effective screening density", n_screen / 1e6, "cm^-3")
show("screening length", lam * 1e9, "nm")
show("thermal energy kT", kT / e, "eV")
show("scaled wave number at 3kT", w3 * 1e-9, "nm^-1")
show("contact strength V0", V0 / e * 1e27, "eV nm^3")
show("contact tau at E = kT", tau_contact * 1e12, "ps")
show("contact mu_l", mu_contact[0] * 1e4, "cm2/Vs")
show("contact mu_t", mu_contact[1] * 1e4, "cm2/Vs")
show("contact mu_t/mu_l", mu_contact[1] / mu_contact[0], "", 6)
show("charged tau_l at 3kT", tau_l3 * 1e12, "ps")
show("charged tau_t at 3kT", tau_t3 * 1e12, "ps")
show("trial lower bound on tau_l at 3kT", 1e12 / rate_l3, "ps")
show("trial lower bound on tau_t at 3kT", 1e12 / rate_t3, "ps")
show("charged mu_l", mu_charged[0] * 1e4, "cm2/Vs")
show("charged mu_t", mu_charged[1] * 1e4, "cm2/Vs")
show("charged mu_t/mu_l", ratio_charged)
show("charged mean over valleys (mu_l+2mu_t)/3",
     (mu_charged[0] + 2 * mu_charged[1]) / 3 * 1e4, "cm2/Vs")
show("S at 3kT", S3)
show("2S/5 at 3kT", 0.4 * S3)
show("same exponent from full solution, mass ratio 1.04", slope_lam)
show("weak-anisotropy estimate of mu_t/mu_l at 3kT",
     mass_ratio ** (1 - 0.4 * S3))
for length, value in zip(scan_lengths, scan):
    show(f"mu_t/mu_l at 3kT, screening length {length*1e9:.3g} nm", value)
show("mu_t/mu_l at 3kT, permittivity inverse to mass", matched_ratio, "", 6)
show("tau_l/tau_t exponent for |V|^2 growing as q^2", slope_growing)
show("neglected: n/Nc (degeneracy)", n_free / N_c, "", 2)
show("neglected: mu_t/mu_l with doubled screening length",
     mu_double[1] / mu_double[0])
show("neglected: impurity sphere radius", spacing * 1e9, "nm", 3)
show("neglected: Coulomb parameter 1/(w a_B) at 3kT", 1 / (w3 * bohr), "", 3)
show("neglected: exact/Born cross-section, attractive", attract, "", 3)
show("neglected: exact/Born cross-section, repulsive", repel, "", 3)
show("neglected: contact Born parameter at 3kT", w3 * contact_length, "", 3)
show("neglected: acoustic rate at 3kT (rough)",
     acoustic_rate(E3) * 1e-12, "ps^-1", 2)
show("neglected: neutral-donor rate (rough)", neutral_rate * 1e-12, "ps^-1", 2)
show("neglected: mu_l with these two rates", mu_mixed[0] * 1e4, "cm2/Vs", 2)
show("neglected: mu_t with these two rates", mu_mixed[1] * 1e4, "cm2/Vs", 2)
show("neglected: mu_t/mu_l with these two rates", ratio_mixed, "", 2)
show("field where charged-impurity drift is 0.1 thermal speed",
     field * 1e-5, "kV/cm", 2)
print("every check passed")
```

Running it gives:

```
temperature: 500 K
longitudinal mass (rough): 1.5 m0
transverse mass (rough): 0.3 m0
density-of-states mass of one valley: 0.513 m0
mass ratio m_l/m_t: 5
relative permittivity (rough): 5.7
donor depth (rough): 0.57 eV
donor density: 1e+18 cm^-3
acceptor density: 1e+17 cm^-3
free-electron density: 9.53e+14 cm^-3
charged-impurity density: 2.01e+17 cm^-3
effective screening density: 9.171e+16 cm^-3
screening length: 12.16 nm
thermal energy kT: 0.04309 eV
scaled wave number at 3kT: 1.319 nm^-1
contact strength V0: 0.3 eV nm^3
contact tau at E = kT: 22.3 ps
contact mu_l: 1.967e+04 cm2/Vs
contact mu_t: 9.834e+04 cm2/Vs
contact mu_t/mu_l: 5
charged tau_l at 3kT: 1.259 ps
charged tau_t at 3kT: 0.375 ps
trial lower bound on tau_l at 3kT: 1.152 ps
trial lower bound on tau_t at 3kT: 0.3385 ps
charged mu_l: 1261 cm2/Vs
charged mu_t: 1876 cm2/Vs
charged mu_t/mu_l: 1.488
charged mean over valleys (mu_l+2mu_t)/3: 1671 cm2/Vs
S at 3kT: 1.832
2S/5 at 3kT: 0.7328
same exponent from full solution, mass ratio 1.04: 0.7328
weak-anisotropy estimate of mu_t/mu_l at 3kT: 1.537
mu_t/mu_l at 3kT, screening length 0.1 nm: 4.622
mu_t/mu_l at 3kT, screening length 0.5 nm: 2.562
mu_t/mu_l at 3kT, screening length 2 nm: 1.675
mu_t/mu_l at 3kT, screening length 12.2 nm: 1.489
mu_t/mu_l at 3kT, permittivity inverse to mass: 5
tau_l/tau_t exponent for |V|^2 growing as q^2: -0.4
neglected: n/Nc (degeneracy): 8e-06
neglected: mu_t/mu_l with doubled screening length: 1.465
neglected: impurity sphere radius: 10.6 nm
neglected: Coulomb parameter 1/(w a_B) at 3kT: 1.29
neglected: exact/Born cross-section, attractive: 0.798
neglected: exact/Born cross-section, repulsive: 0.652
neglected: contact Born parameter at 3kT: 0.424
neglected: acoustic rate at 3kT (rough): 2.7 ps^-1
neglected: neutral-donor rate (rough): 2.4 ps^-1
neglected: mu_l with these two rates: 1.8e+02 cm2/Vs
neglected: mu_t with these two rates: 6e+02 cm2/Vs
neglected: mu_t/mu_l with these two rates: 3.4
field where charged-impurity drift is 0.1 thermal speed: 1.5 kV/cm
every check passed
```
